# A Mean Absolute Error Is Not a 95 Percent Error Bar: test program

```python
# RESULT UNDER TEST
# For zero-mean Gaussian errors with standard deviation s:
#   MAE = s*sqrt(2/pi); the interval +-MAE covers erf(1/sqrt(pi)) of cases;
#   coverage P needs the half-width k*MAE with k = sqrt(pi)*erfinv(P).
# SYMBOLS: error = predicted - true; MAE = mean absolute error;
#   bias = mean error; n = number of benchmark systems.
# Example: conduction-band offset of HfO2 on silicon, rough round inputs.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf, erfinv
from scipy.stats import norm, laplace, uniform

rng = np.random.default_rng(12345)
P = 0.95


def mae_by_integral(pdf, reach):
    """Mean absolute error from its definition."""
    right = quad(lambda e: e * pdf(e), 0, reach, limit=200)[0]
    left = quad(lambda e: e * pdf(-e), 0, reach, limit=200)[0]
    return right + left


def coverage_by_integral(pdf, half_width):
    """Probability that the error lies within +-half_width."""
    return (quad(pdf, 0, half_width, limit=200)[0]
            + quad(pdf, -half_width, 0, limit=200)[0])


def factor_by_root(pdf, mae, upper):
    """Half-width for coverage P, in units of the MAE."""
    return brentq(lambda k: coverage_by_integral(pdf, k * mae) - P,
                  0.5, upper)


# ---------- Gaussian errors: formulas against integrals ----------
mae_over_s = np.sqrt(2 / np.pi)
cover_mae = erf(1 / np.sqrt(np.pi))
k95 = np.sqrt(np.pi) * erfinv(P)
z95 = np.sqrt(2) * erfinv(P)
s_test = 0.7
gauss = norm(scale=s_test).pdf
mae_num = mae_by_integral(gauss, 12 * s_test)
assert abs(mae_num - s_test * mae_over_s) < 1e-8
assert abs(coverage_by_integral(gauss, mae_num) - cover_mae) < 1e-8
assert abs(factor_by_root(gauss, mae_num, 6) - k95) < 1e-7
median_over_s = brentq(
    lambda h: coverage_by_integral(gauss, h * s_test) - 0.5, 0.1, 2)
assert median_over_s < mae_over_s

# Random errors, with the MAE and RMS error taken from the sample itself
sample = rng.normal(0, s_test, 1_000_000)
sample_mae = np.mean(np.abs(sample))
sample_rms = np.sqrt(np.mean(sample**2))
sample_cover = np.mean(np.abs(sample) < sample_mae)
sample_cover_k = np.mean(np.abs(sample) < k95 * sample_mae)
assert abs(sample_cover - cover_mae) < 0.003
assert abs(sample_cover_k - P) < 0.002
assert abs(np.mean(np.abs(sample) < z95 * sample_rms) - P) < 0.002

# ---------- Other error shapes ----------
cover_laplace, k_laplace = 1 - np.exp(-1), np.log(1 / (1 - P))
lap = laplace(scale=0.4).pdf
mae_lap = mae_by_integral(lap, 16)
assert abs(coverage_by_integral(lap, mae_lap) - cover_laplace) < 1e-6
assert abs(factor_by_root(lap, mae_lap, 8) - k_laplace) < 1e-5
cover_uniform, k_uniform = 0.5, 2 * P
uni = uniform(loc=-0.6, scale=1.2).pdf
mae_uni = mae_by_integral(uni, 0.6)
assert abs(coverage_by_integral(uni, mae_uni) - cover_uniform) < 1e-6
assert abs(factor_by_root(uni, mae_uni, 1.99) - k_uniform) < 1e-5

# ---------- Example inputs (rough, round) ----------
offset, mae, required = 1.5, 0.25, 1.0      # eV
n = 20
bias = 0.15                                # eV
margin = offset - required
s = mae / mae_over_s
half95 = k95 * mae
low_naive, low_95 = offset - mae, offset - half95
p_miss = norm.sf(margin / s)
s_naive = mae / z95
p_naive = norm.sf(margin / s_naive)
true_offsets = offset - rng.normal(0, s, 1_000_000)
assert abs(np.mean(true_offsets < required) - p_miss) < 0.001
tail = quad(norm(scale=s_naive).pdf, margin, margin + 10 * s_naive,
            epsabs=1e-13)[0]
assert abs(tail / p_naive - 1) < 1e-5

# Laplace errors with the same MAE
p_laplace = 0.5 * np.exp(-margin / mae)
lap_errors = rng.laplace(0, mae, 1_000_000)
assert abs(np.mean(lap_errors > margin) - p_laplace) < 0.0015


# Biased Gaussian errors with the same MAE
def biased_mae(width):
    return (width * mae_over_s * np.exp(-bias**2 / (2 * width**2))
            + bias * erf(bias / (width * np.sqrt(2))))


s_bias = brentq(lambda w: biased_mae(w) - mae, 0.05, 1)
biased = norm(loc=bias, scale=s_bias)
assert abs(mae_by_integral(biased.pdf, 4) - mae) < 1e-7
half_bias = brentq(
    lambda h: biased.cdf(h) - biased.cdf(-h) - P, 0.01, 3)
p_bias = biased.sf(margin)
biased_errors = rng.normal(bias, s_bias, 1_000_000)
assert abs(np.mean(np.abs(biased_errors) < half_bias) - P) < 0.002
assert abs(np.mean(biased_errors > margin) - p_bias) < 0.002
half_corrected = z95 * s_bias
assert abs(np.mean(np.abs(biased_errors - bias) < half_corrected) - P) < 0.002

# ---------- Finite benchmark ----------
rel_var = (np.pi / 2 - 1) / n
rel_scatter = np.sqrt(rel_var)
cover_finite = P - z95**3 * norm.pdf(z95) * rel_var
k_finite = k95 * (1 + z95**2 * rel_var / 2)
bench_mae = np.mean(np.abs(rng.standard_normal((200_000, n))), axis=1)


def simulated_cover(k):
    return np.mean(erf(k * bench_mae / np.sqrt(2)))


cover_finite_sim = simulated_cover(k95)
k_finite_sim = brentq(lambda k: simulated_cover(k) - P, 2, 4)
assert abs(np.std(bench_mae) / np.mean(bench_mae) - rel_scatter) < 0.002
assert abs(cover_finite_sim - cover_finite) < 0.001
# The formula for the factor omits terms of order 1/n^2, below one percent
assert abs(k_finite_sim / k_finite - 1) < 0.01

# ---------- New material from a class with larger scatter ----------
ratio = 1.5
cover_transfer = erf(z95 / (ratio * np.sqrt(2)))
assert abs(coverage_by_integral(norm(scale=ratio * s).pdf, half95)
           - cover_transfer) < 1e-8

# ---------- Device meaning: WKB tunnelling through the film ----------
thickness, voltage, mass = 4.0, 1.0, 0.15   # nm, V, electron masses
field = voltage / thickness                 # V/nm


def kappa_unit(m_rel):
    """Decay constant for a 1 eV barrier, in 1/nm."""
    return np.sqrt(2 * m_rel * const.m_e * const.e) / const.hbar * 1e-9


def exponent(barrier, m_rel=mass):
    rest = max(barrier - voltage, 0.0)
    return 4 / 3 * kappa_unit(m_rel) / field * (barrier**1.5 - rest**1.5)


for barrier in (offset, low_naive, low_95):
    end = min(thickness, barrier / field)
    integral = quad(lambda x: np.sqrt(max(barrier - field * x, 0.0)),
                    0, end)[0]
    assert abs(2 * kappa_unit(mass) * integral - exponent(barrier)) < 1e-5


def leak_gain(barrier, m_rel=mass):
    return np.exp(exponent(offset, m_rel) - exponent(barrier, m_rel))


# ---------- Neglected effects ----------
eps_optical = 4.0
image_unit = const.e / (4 * np.pi * const.epsilon_0 * eps_optical) * 1e9
image_drop = np.sqrt(image_unit * field)    # eV
top = minimize_scalar(
    lambda x: -(offset - field * x - image_unit / (4 * x)),
    bounds=(0.02, thickness), method="bounded",
    options={"xatol": 1e-9})
assert abs(offset + top.fun - image_drop) < 1e-6
assert 0 < top.x < thickness / 2
drift_rate, t_room, t_use = 0.3e-3, 298.0, 358.0   # eV/K, K, K
drift = drift_rate * (t_use - t_room)

# ---------- Output ----------
print("GAUSSIAN ERRORS, ZERO MEAN")
print(f"MAE / standard deviation: {mae_over_s:.4f}")
print(f"median |error| / standard deviation: {median_over_s:.4f}")
print(f"coverage of +-MAE: {100*cover_mae:.2f} %")
print(f"95% half-width / standard deviation: {z95:.4f}")
print(f"95% half-width / MAE: {k95:.4f}")
print(f"sampled coverage of +-MAE: {100*sample_cover:.1f} %")
print(f"sampled coverage of +-k*MAE: {100*sample_cover_k:.1f} %")
print("OTHER SHAPES")
print(f"Laplace: coverage of +-MAE {100*cover_laplace:.1f} %")
print(f"Laplace: 95% half-width / MAE {k_laplace:.3f}")
print(f"uniform: coverage of +-MAE {100*cover_uniform:.1f} %")
print(f"uniform: 95% half-width / MAE {k_uniform:.3f}")
print("EXAMPLE: HfO2 ON SILICON, ROUGH INPUTS")
print(f"predicted offset: {offset:.2f} eV")
print(f"benchmark MAE: {mae:.2f} eV, from {n} systems")
print(f"required offset: {required:.2f} eV")
print(f"standard deviation: {s:.3f} eV")
print(f"95% half-width: {half95:.3f} eV = {1000*half95:.0f} meV")
print(f"+-MAE interval: {low_naive:.3f} to {offset+mae:.3f} eV")
print(f"95% interval: {low_95:.3f} to {offset+half95:.3f} eV")
print(f"chance of missing requirement: {100*p_miss:.2f} %")
print(f"misread standard deviation: {s_naive:.4f} eV")
print(f"chance if MAE is misread as 95% bar: {100*p_naive:.4f} %")
print(f"ratio of the two chances: {p_miss/p_naive:.0f}")
print("SAME MAE, OTHER ASSUMPTIONS")
print(f"Laplace: 95% half-width {k_laplace*mae:.3f} eV")
print(f"Laplace: chance of missing {100*p_laplace:.2f} %")
print(f"assumed bias: {bias:+.2f} eV")
print(f"biased: standard deviation {s_bias:.3f} eV")
print(f"biased: symmetric 95% half-width {half_bias:.3f} eV")
print(f"biased: chance of missing {100*p_bias:.2f} %")
print(f"bias removed: centre {offset-bias:.2f} eV")
print(f"bias removed: 95% half-width {half_corrected:.3f} eV")
print(f"finite set: relative scatter of MAE {100*rel_scatter:.1f} %")
print(f"finite set: coverage, formula {100*cover_finite:.2f} %")
print(f"finite set: coverage, sampled {100*cover_finite_sim:.2f} %")
print(f"finite set: factor, formula {k_finite:.3f}")
print(f"finite set: factor, sampled {k_finite_sim:.3f}")
print(f"scatter {ratio:.1f} times larger: coverage {100*cover_transfer:.1f} %")
print("TUNNELLING AND NEGLECTED EFFECTS")
print(f"film {thickness:.1f} nm, bias voltage {voltage:.1f} V")
print(f"field: {10*field:.2f} MV/cm")
print(f"tunnelling mass: {mass:.2f} electron masses")
print(f"WKB exponent at predicted offset: {exponent(offset):.2f}")
print(f"WKB exponent at MAE lower end: {exponent(low_naive):.2f}")
print(f"WKB exponent at 95% lower end: {exponent(low_95):.2f}")
print(f"gain in WKB exponential at MAE lower end: {leak_gain(low_naive):.1f}")
print(f"gain in WKB exponential at 95% lower end: {leak_gain(low_95):.0f}")
print(f"same gain, mass 0.10: {leak_gain(low_95, 0.10):.0f}")
print(f"same gain, mass 0.20: {leak_gain(low_95, 0.20):.0f}")
print(f"optical relative permittivity: {eps_optical:.1f}")
print(f"image-force lowering, one ideal metal electrode: {image_drop:.3f} eV")
print(f"barrier top lies at: {top.x:.2f} nm")
print(f"assumed thermal drift rate: {1000*drift_rate:.1f} meV/K")
print(f"drift from {t_room:.0f} K to {t_use:.0f} K: {drift:.3f} eV")
print("all good")
```

It prints:

```
GAUSSIAN ERRORS, ZERO MEAN
MAE / standard deviation: 0.7979
median |error| / standard deviation: 0.6745
coverage of +-MAE: 57.51 %
95% half-width / standard deviation: 1.9600
95% half-width / MAE: 2.4565
sampled coverage of +-MAE: 57.5 %
sampled coverage of +-k*MAE: 95.0 %
OTHER SHAPES
Laplace: coverage of +-MAE 63.2 %
Laplace: 95% half-width / MAE 2.996
uniform: coverage of +-MAE 50.0 %
uniform: 95% half-width / MAE 1.900
EXAMPLE: HfO2 ON SILICON, ROUGH INPUTS
predicted offset: 1.50 eV
benchmark MAE: 0.25 eV, from 20 systems
required offset: 1.00 eV
standard deviation: 0.313 eV
95% half-width: 0.614 eV = 614 meV
+-MAE interval: 1.250 to 1.750 eV
95% interval: 0.886 to 2.114 eV
chance of missing requirement: 5.53 %
misread standard deviation: 0.1276 eV
chance if MAE is misread as 95% bar: 0.0044 %
ratio of the two chances: 1248
SAME MAE, OTHER ASSUMPTIONS
Laplace: 95% half-width 0.749 eV
Laplace: chance of missing 6.77 %
assumed bias: +0.15 eV
biased: standard deviation 0.273 eV
biased: symmetric 95% half-width 0.607 eV
biased: chance of missing 10.00 %
bias removed: centre 1.35 eV
bias removed: 95% half-width 0.535 eV
finite set: relative scatter of MAE 16.9 %
finite set: coverage, formula 93.74 %
finite set: coverage, sampled 93.76 %
finite set: factor, formula 2.591
finite set: factor, sampled 2.597
scatter 1.5 times larger: coverage 80.9 %
TUNNELLING AND NEGLECTED EFFECTS
film 4.0 nm, bias voltage 1.0 V
field: 2.50 MV/cm
tunnelling mass: 0.15 electron masses
WKB exponent at predicted offset: 15.70
WKB exponent at MAE lower end: 13.47
WKB exponent at 95% lower end: 8.82
gain in WKB exponential at MAE lower end: 9.3
gain in WKB exponential at 95% lower end: 969
same gain, mass 0.10: 274
same gain, mass 0.20: 2806
optical relative permittivity: 4.0
image-force lowering, one ideal metal electrode: 0.300 eV
barrier top lies at: 0.60 nm
assumed thermal drift rate: 0.3 meV/K
drift from 298 K to 358 K: 0.018 eV
all good
```
